VALENCE BAND OFFSET FROM THREE CORE-LEVEL MEASUREMENTS

ΔE_v = (E_A − E_B)_interface − (E_A − E_v)_bulk A + (E_B − E_v)_bulk B

[Symbols] For HfO₂ on silicon, A is HfO₂ with the core level Hf 4f, and B is silicon with Si 2p. E_A and E_B are the binding energies of these core levels, and E_v is that of the valence band maximum in the sample named. ΔE_v is the height of B's maximum above A's, in electron energy.

[Sign] Binding energy E and electron energy ε, both counted from the Fermi level, obey E = −ε. The offset ε_v(B) − ε_v(A) is therefore E_v(A) − E_v(B): the material with the smaller E_v has the higher maximum.

[The missing step] Premise: the separations D_A = (E_A − E_v)_bulk A and D_B = (E_B − E_v)_bulk B persist in the interface sample. There E_v(A) = E_A − D_A and E_v(B) = E_B − D_B. Subtracting gives the formula, so the interface sample needs no valence spectrum.

[Which 4f line?] Either component of the doublet serves, if the same one is used in both samples and its splitting is unchanged. Changing component adds one constant to E_A twice, with opposite signs.

[Smallest band] Give each material one core orbital at energy −c and two valence orbitals at −v, coupled by −t with t > 0. The core orbital is uncoupled, and electrons do not interact. The valence combinations (1, ±1)/√2 have energies −v ∓ t. Both are filled, so the maximum is at −v + t and D = c − v + t.

[Interface] Join the two materials without coupling between them. Electrostatics raises every orbital of A by u_A and every orbital of B by u_B. The six levels give directly

ΔE_v = (−v_B + t_B + u_B) − (−v_A + t_A + u_A) = v_A − v_B + t_B − t_A + u_B − u_A.

The core levels give (E_A − E_B)_interface = c_A − c_B + u_B − u_A. Subtracting D_A and adding D_B removes c_A and c_B and leaves the same expression.

[Numbers] All parameters are assumed, so the offset is the model's and not that of HfO₂ on silicon. In eV:
A: c = 17, v = 5, t = 1.5, u = 0.4
B: c = 99, v = 3, t = 2.5, u = 0.1
Charging adds an assumed 0.8 eV to all binding energies read on bulk A, 0.2 eV on bulk B and 0.5 eV on the interface sample. The readings are:
bulk A: E_A = 17.8 eV, E_v = 4.3 eV
bulk B: E_B = 99.2 eV, E_v = 0.7 eV
interface: E_A = 17.1 eV, E_B = 99.4 eV

The formula gives
ΔE_v = (-82.3) − (13.5) + (98.5) = 2.7 eV.
The six levels give 2.7 eV directly. The three charging shifts differ, yet each cancels within its own bracket.

[Rigid means rigid] If charging in the interface sample raises the A reading by δ more than the B reading, the first bracket grows by δ, and so does the apparent offset. An assumed δ = 0.2 eV turns 2.7 eV into 2.9 eV. Unequal charging of film and substrate thus enters in full.